# Why a good two-dimensional channel has a macroscopic localisation length

An electron in the channel considered here travels 50 nm between collisions, yet the estimated length over which disorder would localise it is 0.33 m. The ratio is $6.64\times10^6$, although the only dimensionless number supplied is $k_Fl=10$, the Fermi wave vector times the mean free path. The explanation is that interference reduces the conductivity by an amount that grows only as the logarithm of the sample size.

## The model

The channel is two-dimensional, with one parabolic valley and two spin states. Disorder is static, weak and made of point-like scatterers, so scattering is isotropic. There is at first no magnetic field, no spin-orbit coupling, no electron-electron interaction and no loss of phase coherence. The sample is a square of side $L$.

The algebra uses atomic units, $\hbar=e=m_e=1$, so that $e^2/h=1/(2\pi)$. Temperature is measured as an energy. The band mass is $m$, the Fermi velocity $v_F=k_F/m$, the scattering time $\tau=l/v_F$, and the diffusion constant

$$D=\langle v_x^2\rangle\tau=\tfrac12v_F^2\tau=\tfrac12v_Fl .$$

The Fermi disc has area $\pi k_F^2$ and each spin has one state per $(2\pi)^2$ of $k$-space and unit area. Hence

$$n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad
\sigma_0=\frac{n\tau}{m}=\frac{k_F^2\tau}{2\pi m}=\frac{k_Fl}{2\pi}.$$

The classical conductivity is therefore $k_Fl$ in units of $e^2/h$.

## A back-of-envelope argument

A diffusing electron may return to a place it has visited. It can go round the resulting closed path in either direction. With time-reversal symmetry the two amplitudes are equal, say $A$. Adding probabilities would give $2|A|^2$; adding amplitudes gives $|A+A|^2=4|A|^2$. Return is twice as likely as in classical diffusion, and the electron conducts less well.

To estimate the reduction, give the path a width of about $1/k_F$. In a time $dt$ its end sweeps an area $v_Fdt/k_F$. After time $t$ the probability density for return is $1/(4\pi Dt)$. Summing from $\tau$ to the time $L^2/D$ needed to cross the sample gives

$$\left|\frac{\delta\sigma}{\sigma_0}\right|\sim\int_\tau^{L^2/D}\frac{v_F}{k_F}\frac{dt}{4\pi Dt}
=\frac{1}{2\pi k_Fl}\ln\frac{L^2}{D\tau}\approx\frac{1}{\pi k_Fl}\ln\frac Ll .$$

Here $v_F/D=2/l$ was used, and $D\tau=l^2/2$ was replaced by $l^2$, which alters only an additive constant. The correction reaches 100 % when $\ln(L/l)\sim\pi k_Fl$.

The argument finds the exponential dependence on $k_Fl$, but not its coefficient, because the path width was a guess. A width of $2/k_F$ would halve the exponent. For $k_Fl=10$ that changes the length by a factor $6.64\times10^6$, so the coefficient has to be derived.

## The interference correction

Let $\varepsilon$ be the band energy measured from the Fermi level, and let $N=m/(2\pi)$ be the density of states per spin. If the random potential obeys $\langle V(\mathbf r)V(\mathbf r')\rangle=u\,\delta(\mathbf r-\mathbf r')$, the golden rule gives

$$\frac1\tau=2\pi Nu,\qquad u=\frac1{2\pi N\tau}.$$

Probability decays as $e^{-t/\tau}$ and amplitude as $e^{-t/2\tau}$. The averaged Green functions at the Fermi energy are therefore

$$G^{R,A}(\mathbf k)=\frac1{-\varepsilon_{\mathbf k}\pm i\gamma},\qquad \gamma=\frac1{2\tau}.$$

The starting point is Kubo's linear-response formula. To leading order in $1/(k_Fl)$, the part with one retarded and one advanced function suffices. With both spins, its value without interference is

$$\sigma_0=\frac1\pi\int\!\frac{d^2k}{(2\pi)^2}\,v_x^2\,G^RG^A
=\frac1\pi N\frac{v_F^2}{2}\int\frac{d\varepsilon}{\varepsilon^2+\gamma^2}
=\frac1\pi N\frac{v_F^2}{2}\,2\pi\tau=\frac{k_Fl}{2\pi}.$$

This agrees with the Drude result and fixes the prefactor for the next term.

**The repeated scattering.** Interference between a path and its reverse is described by diagrams in which the impurity lines are maximally crossed. If one path is turned round, the crossed lines become a ladder. The ladder depends on the sum $\mathbf q$ of the incoming and outgoing momenta, which is small near backscattering. Each additional rung contributes

$$P(q)=u\int\!\frac{d^2k}{(2\pi)^2}\,G^R(\mathbf k)\,G^A(\mathbf q-\mathbf k).$$

For small $q$, and to leading order in $1/(k_Fl)$, $\varepsilon_{\mathbf q-\mathbf k}=\varepsilon_{\mathbf k}-x$ with $x=v_Fq\cos\theta$. The energy integral has one pole in the upper half-plane, at $\varepsilon=i\gamma$:

$$\int\frac{d\varepsilon}{(\varepsilon-i\gamma)(\varepsilon-x+i\gamma)}
=\frac{2\pi i}{2i\gamma-x}=\frac{2\pi\tau}{1+ix\tau}.$$

Since $2\pi N\tau u=1$, expanding and averaging over angle gives

$$P(q)=\left\langle\frac1{1+iql\cos\theta}\right\rangle
\approx1-\tfrac12q^2l^2=1-Dq^2\tau .$$

The linear term averages to zero, and $\langle\cos^2\theta\rangle=1/2$. The sum starts with two impurity lines and is geometric:

$$C(q)=uP+uP^2+\cdots=\frac{uP}{1-P}\approx\frac{u}{Dq^2\tau}
=\frac1{2\pi N\tau^2Dq^2}.$$

Its growth at small $q$ expresses the slow spreading of a diffusing particle over long distances.

**The current factor.** The electron enters with momentum $\mathbf k$ and leaves with $\mathbf q-\mathbf k\approx-\mathbf k$. The two velocities have opposite signs, and this is the origin of the minus sign in the correction. At small $q$,

$$\int\!\frac{d^2k}{(2\pi)^2}v_x(\mathbf k)v_x(-\mathbf k)|G|^4
=-N\frac{v_F^2}{2}\int\frac{d\varepsilon}{(\varepsilon^2+\gamma^2)^2}.$$

Differentiating $\int d\varepsilon/(\varepsilon^2+\gamma^2)=\pi/\gamma$ with respect to $\gamma$ shows that the last integral is $\pi/(2\gamma^3)=4\pi\tau^3$. With $v_F^2\tau/2=D$, the current factor is $-4\pi ND\tau^2$.

Diagrams with an extra impurity line across the current part contain, at $q=0$, separate angular averages of $v_x$. These vanish for point scatterers, so such diagrams do not add to the logarithm.

Multiplying the two factors gives

$$\frac{-4\pi ND\tau^2}{2\pi N\tau^2Dq^2}=-\frac2{q^2}.$$

The Kubo prefactor $1/\pi$ then gives

$$\delta\sigma=-\frac2\pi\int\!\frac{d^2q}{(2\pi)^2}\frac1{q^2}
=-\frac2\pi\,\frac1{2\pi}\int_{1/L}^{1/l}\frac{dq}{q}
=-\frac1{\pi^2}\ln\frac Ll .$$

The lower limit is set by the sample size. The upper limit is where motion ceases to be diffusive. Both are known only up to factors of order one.

In units of $e^2/h$ the conductivity is

$$g(L)=2\pi\sigma(L)=k_Fl-\frac2\pi\ln\frac Ll .$$

Setting $g(\xi)=0$ gives

$$\boxed{\;\xi\sim l\,\exp\!\left(\frac{\pi k_Fl}{2}\right)\;}$$

The exponent is half that of the rough argument.

## What the numerical tests establish

The Green-function integrals were also evaluated with the full parabolic band at $q=0.02/l$, without expanding in $q$. The rung strength was rescaled so that $P(0)=1$, as particle conservation requires; because the band has a bottom, the golden-rule $u$ alone would give 0.968 for $k_Fl=10$. The conductivity was computed from $(\mathrm{Im}\,G^R)^2$, because the $G^RG^A$ part alone diverges logarithmically at high energy for the full band. For $k_Fl=10$ the resulting exponent is 15.708. It agrees with $\pi k_Fl/2$ to about one part in $10^4$; the last digit depends on $q$, since the value is 15.710 as $q\to0$ and 15.700 at $q=0.05/l$. This tests the algebra of the diagrams. It does not test the extrapolation to zero conductivity.

The doubling was examined by quantum evolution on a periodic $16\times16$ lattice. The hopping energy was 1 and the site energies were drawn between $-1.5$ and $1.5$. A plane wave of wave vector $\pi/2$ per site along one axis evolved for times from 10 to 40 inverse hopping energies, in 100 disorder samples. A path from $\mathbf k$ to $-\mathbf k$ has a reverse that also leads from $\mathbf k$ to $-\mathbf k$, so the reversed wave should be enhanced over waves at right angles.

The measured ratio was 1.76. It fell to 1.00 when random hopping phases of up to 0.8 rad broke time-reversal symmetry. The enhancement is thus present and depends on that symmetry, but it is 12 % below the ideal value of 2. Most of this shortfall is sampling noise: an average over 100 disorder samples scatters by about 0.07, and 435 samples with the same lattice and times give $1.95\pm0.03$. The run quoted here is thus an unusually low one. About 1600 samples give $1.93\pm0.02$, so a small shortfall from 2 remains on this lattice. The derived logarithm does not use the lattice ratio.

## The number and its uncertainty

For $k_Fl=10$ and $l=50$ nm,

$$\frac{\pi k_Fl}{2}=15.708,\qquad
\xi\sim50\ \mathrm{nm}\times6.64\times10^6=0.33\ \mathrm m .$$

Equivalently, $\xi\sim3.3\times10^8$ nm. This is a rough scale that could easily be wrong by a factor of ten either way, for three reasons.

First, halving or doubling the short-distance cutoff changes the result to 0.17 m or 0.66 m.

Second, $\delta\ln\xi=(\pi/2)\,\delta(k_Fl)$ at fixed $l$. Lowering $k_Fl$ by 10 % gives 0.069 m, and raising it by 10 % gives 1.60 m. Each change is a factor of about 4.8.

Third, the calculation assumes a small correction, whereas the definition of $\xi$ extrapolates it to 100 %. The conductivity has already fallen to $e^2/h$ when

$$k_Fl-\frac2\pi\ln\frac Ll=1,$$

which gives $L=0.069$ m. This equals the length found for a 10 % lower $k_Fl$ because both have exponent $9\pi/2$. Beyond this scale the leading correction is no longer a controlled description.

If $k_Fl$ is near 1, the formula gives a localisation length of only a few mean free paths. There is then no wide range in which the correction is small, and the formula is merely indicative.

## A narrow strip

The estimate requires a sample that is wide as well as long. In a coherent strip of width $W\ll L$, the smallest wave vectors lie along the strip. Keeping only the mode that is uniform across it replaces $\int dq_y/(2\pi)$ by $1/W$:

$$\delta\sigma\approx-\frac2\pi\frac1W\,2\int_{1/L}^{\infty}\frac{dq_x}{2\pi}\frac1{q_x^2}
=-\frac{2L}{\pi^2W}.$$

The factor 2 before the integral counts both signs of $q_x$. The upper limit can be taken to infinity because small $q_x$ dominates. Setting the magnitude equal to $k_Fl/(2\pi)$ gives

$$L\sim\frac\pi4k_FlW .$$

This omits the logarithmic reduction from scales below $W$, which is small only if $\ln(W/l)\ll\pi k_Fl/2$. For $k_Fl=10$ a strip a few mean free paths wide would localise after something like ten widths (the choice of lower cutoff alone leaves a factor of two open); a much wider one would localise after fewer widths, because its conductivity is already reduced at the scale $W$. The macroscopic length thus belongs to a channel whose width is itself macroscopic.

## What stops the growth of interference

**Loss of phase.** At finite temperature, thermal motion of the other electrons produces a fluctuating potential. Johnson noise in the current density has strength $2T\sigma$, so the electric-field noise has strength $2T/\sigma$. A field component of wave vector $q$ is $q$ times the potential, whose noise is therefore $2T/(\sigma q^2)$.

Let $S$ be this noise integrated over $q$. The phase of a path then has variance $St$. If a path and its reverse see independent noise, their phase difference has variance $2St$, and Gaussian averaging reduces the interference by $e^{-St}$. Thus $1/\tau_\phi=S$.

Fluctuations longer than $L_\phi=\sqrt{D\tau_\phi}$ affect both paths alike. Those with $Dq^2>T$ are too fast to be classical thermal noise. With these approximate limits,

$$\frac1{\tau_\phi}=\frac{2T}\sigma\,\frac1{2\pi}\int_{1/L_\phi}^{\sqrt{T/D}}\frac{dq}{q}
=\frac{T}{2\pi\sigma}\ln(T\tau_\phi).$$

The square roots supplied a factor $1/2$. Inserting $2\pi\sigma=k_Fl$ and $y=T\tau_\phi$ gives $y\ln y=k_Fl$. For $k_Fl=10$, $y=5.73$.

At 4 K this means $\tau_\phi=10.9$ ps. With $D=72.4\ \mathrm{cm^2/s}$, $L_\phi=281$ nm. The limits of the logarithm are approximate, and a factor of four either way in its argument moves this length between 226 and 380 nm. Interference stops growing at about $L_\phi$, with a relative conductivity loss of

$$\frac{2}{\pi\times10}\ln\frac{281}{50}=11\,\% .$$

At fixed $k_Fl$ and $D$, $L_\phi\propto T^{-1/2}$. Extending it to 0.33 m would require $2.9\times10^{-12}$ K within this noise model. Phonons are left out.

**Spin rotation.** Suppose that spin-orbit coupling splits the band by $\pm\beta k$. At a common energy the outer and inner wave vectors satisfy

$$\frac{k_o^2}{2m}-\beta k_o=\frac{k_i^2}{2m}+\beta k_i
\quad\Rightarrow\quad k_o-k_i=2m\beta .$$

The spin turns by one radian over $L_{so}=1/(2m\beta)$. If $L_{so}\gg l$, each step between collisions rotates the spin by a small angle proportional to the displacement. Round a closed path the displacements sum to zero, so these first-order rotations cancel. What remains arises because rotations about different axes do not commute; for small loops it is of order the enclosed area divided by $L_{so}^2$. In simulated closed random walks of $M$ steps with mean-square length $l^2$, the root-mean-square angle is only 0.14 rad when $l\sqrt M=L_{so}$. It reaches about one radian near $l\sqrt M=3L_{so}$.

If a closed path rotates the spin by $U$, its reverse applies $U^{-1}$. Their interference has weight $\frac12\mathrm{Tr}\,U^2=\cos\alpha$, where $\alpha$ is the rotation angle. Spin rotations correspond to points on a unit three-dimensional sphere, with density proportional to $\sin^2(\alpha/2)$. Normalised on $0<\alpha<\pi$, the density is $(1-\cos\alpha)/\pi$, so

$$\langle\cos\alpha\rangle=\frac1\pi\int_0^\pi\cos\alpha\,(1-\cos\alpha)\,d\alpha=-\frac12 .$$

A numerical average over random rotations also gave $-0.50$. Without rotation the weight is $+1$. For $L\gg L_{so}$ the slope $dg/d\ln L$ therefore changes from $-2/\pi$ to $+1/\pi$. In this non-interacting leading-order theory, a good conductor then moves away from localisation.

**Magnetic field.** The reversed pair behaves as a particle of charge 2. In a field $B$, $q^2$ is replaced by the eigenvalues of an oscillator operator, $-d^2/dx^2+(2Bx)^2$, whose lowest eigenvalue is $2B$. Here the atomic unit of $B$ is chosen so that one electron has magnetic length $1/\sqrt B$. Interference is cut off at a length of order $1/\sqrt{2B}$, which is about 2.6 micrometres for a stray field of 50 microtesla perpendicular to the channel.

## Comparison with an InP channel

InP suits the example because its conduction minimum is a single spin-degenerate valley. Rough material values are a mass of 0.08 electron masses, a permittivity of 12.5 and a gap of 1.4 eV. The well is 10 nm wide with hard walls.

The given $k_F=10/(50\ \mathrm{nm})=0.20\ \mathrm{nm^{-1}}$ corresponds to $n=6.37\times10^{11}\ \mathrm{cm^{-2}}$. The sheet resistance is $(h/e^2)/10=2581\ \Omega$, and the mobility is about $3800\ \mathrm{cm^2/Vs}$. The density is ordinary for a III-V well. The mobility is modest for a cold one: clean III-V heterostructures can be far better, and the exponential then makes the formal $\xi$ larger still.

Several simplifications are mild. The thermal energy at 4 K is 0.018 of the Fermi energy, 0.019 eV. The next subband lies 0.141 eV higher with hard walls, and still 0.08 to 0.10 eV higher for barriers of 0.25 to 0.5 eV. Confinement plus Fermi energy is 0.047 of the gap, which indicates a small departure from a parabolic band.

Point-like scatterers are a cruder assumption. Charged impurities in a real well deflect electrons mostly through small angles, so the distance between collisions is shorter than the transport mean free path, which fixes the mobility. With simple screening the two differ by a factor of about 1.6 for impurities in the plane of an electron sheet of zero thickness, by 2 to 3 for impurities inside a 10 nm well, and by much more for distant ones. In such a well $l$ must be read as the transport mean free path.

Coherence and spin symmetry are the serious failures. A rough cubic spin-orbit coefficient of $0.010\ \mathrm{eV\,nm^3}$ gives

$$\beta=0.010\,(\pi/10)^2=9.87\times10^{-4}\ \mathrm{eV\,nm},$$

and hence $L_{so}=483$ nm. This keeps only the linear splitting due to confinement, and it assumes hard walls. Barriers of 0.25 to 0.5 eV, with the same mass and coefficient throughout, would lower $\beta$ and give $L_{so}$ of 0.8 to 1.0 micrometres, about twice as long; the relative effect of the cubic term described next would also double. The in-plane cubic term, present even in a symmetric well, would lengthen $L_{so}$ by about a tenth at this density; an asymmetric well would have a further contribution. At 4 K these estimates put the loss of phase coherence first, at 281 nm, about a million times below $\xi$. Spin rotation has little effect on closed paths of that size. On cooling, the interference correction would go on lowering the conductivity until $L_\phi$ reached about $3L_{so}$, or roughly 1.5 micrometres, if the linear splitting of the hard-wall well is taken alone. Further growth of $L_\phi$ would then raise the conductivity. The total correction would stay negative until this later gain outweighed the earlier loss.

Interactions are also not negligible. The radius of the disc that holds one electron on average, $1/\sqrt{\pi n}$, is 0.86 effective Bohr radii, so Coulomb energies are comparable with kinetic energies. Their direct corrections to the conductivity are not included here.

The 0.33 m is therefore not a length to look for in this InP well. It measures how weakly interference acts in the idealised channel: at 4 K the model loses about a tenth of its conductivity before coherence ends. The remaining values are in the numerical output below.

## Calculated quantities

```
input kF*l: 10
input mean free path: 50 nm
input effective mass (rough InP): 0.08 electron masses
input relative permittivity (rough InP): 12.5
input band gap (rough InP): 1.4 eV
input cubic spin-orbit coefficient (rough): 0.010 eV nm^3
input well width: 10 nm
input temperature: 4 K
input stray magnetic field: 50 microtesla
Fermi wave vector: 0.20 nm^-1
sheet density: 6.37e+11 cm^-2
Fermi energy: 0.0190 eV
Fermi velocity: 2.89e+05 m/s
scattering time: 0.173 ps
diffusion constant: 72.4 cm2/s
mobility: 3798 cm2/Vs
sheet resistance: 2581 ohm
exponent pi*kF*l/2: 15.708
exponential factor: 6.64e+06
localisation length: 0.33 m
localisation length: 3.3e+08 nm
exponent from numerical diagrams: 15.708
localisation length from diagrams: 0.33 m
length where sigma = e^2/h: 0.069 m
localisation length, kF*l 10 % lower: 0.069 m
localisation length, kF*l 10 % higher: 1.60 m
localisation length, cutoff length halved: 0.17 m
localisation length, cutoff length doubled: 0.66 m
lattice reversal ratio, time reversal kept: 1.76
lattice reversal ratio, time reversal broken: 1.00
kB*T*tau_phi/hbar: 5.73
phase-breaking time: 10.9 ps
phase-coherence length: 281 nm
conductivity loss at that length: 11.0 %
temperature for L_phi = xi: 2.9e-12 K
linear spin-orbit coefficient: 9.87e-04 eV nm
spin precession length (1 radian): 483 nm
spin weight after full spin rotation: -0.50
magnetic cutoff length: 2566 nm
thermal energy / Fermi energy: 0.018
subband spacing: 0.141 eV
(confinement + Fermi energy) / gap: 0.047
interaction parameter r_s: 0.86
```
